# Quantum monodromy and the Dixon dip: comments on the champagne-bottle bender

**Conventions.** The bend is a particle of constant effective mass $\mu$ in a plane. Its distance $r$ from the origin measures the departure from linearity, and its angular momentum about the origin is $l\hbar$, with $l$ a signed integer. Other vibrations, end-over-end rotation and spin are left out. The potential is

$$V(r)=V_0-\tfrac12\mu\omega^2r^2+b\,r^4,\qquad b>0 ,$$

so $\omega$ belongs to the inverted parabola at the barrier top, and the barrier height $B$ is measured from the circular minimum up to $V_0$. With $q=r\sqrt{\mu\omega/\hbar}$, $\varepsilon=(E-V_0)/\hbar\omega$ and $\beta=B/\hbar\omega$, the scaled potential is $-\tfrac12q^2+q^4/(16\beta)$. Its minimum is $-\beta$, at $q^2=4\beta$. Actions are in units of $\hbar$ and times in units of $1/\omega$.

## Comment 1. What the two vibrational labels count

**Problem.** Let $v_b$ be the number of radial nodes at given $l$. Show that $v_{\text{linear}}=2v_b+|l|$ connects the bent and linear labels.

**Solution.** Deform the bottle continuously into the harmonic bowl $\tfrac12q^2$, keeping $l$ fixed and the potential confining. The radial function starts as $q^{|l|}$. A node cannot appear at the origin, because the coefficient of $q^{|l|}$ would have to vanish and the function with it. Nodes cannot merge, because a double zero of a solution of a second-order equation makes it vanish everywhere. Nor can one arrive from infinity, because a bound radial function has no zero beyond its outermost turning point. So $v_b$ is conserved.

In the bottle, $v_b$ counts nodes across the circular trough, which is the bent molecule's bending number. In the bowl the solutions are

$$R=q^{|l|}e^{-q^2/2}L_{v_b}^{(|l|)}(q^2),\qquad \varepsilon_{\text{bowl}}=2v_b+|l|+1 .$$

The linear molecule's number is the total number of quanta, hence $v_{\text{linear}}=2v_b+|l|$. This is a relabelling of states. It does not yet say how the bottle's energies depend on $l$.

## Comment 2. Where the linear term in $|l|$ comes from

**Problem.** At fixed $v_b$, show that $E(l)$ starts quadratically below the barrier and linearly in $|l|$ above it.

**Solution.** The semiclassical condition is $I=v_b+\tfrac12$, with

$$I=\frac1\pi\int_{q_1}^{q_2}p\,dq,\qquad p^2=2\varepsilon+q^2-\frac{q^4}{8\beta}-\frac{l^2}{q^2}.$$

Differentiate under the integral. The turning points contribute nothing, since $p=0$ there:

$$\frac{\partial I}{\partial\varepsilon}=\frac{T}{2\pi},\qquad \frac{\partial I}{\partial l}=-\frac{\Delta\phi}{2\pi},\qquad \Delta\phi=2\int_{q_1}^{q_2}\frac{l\,dq}{q^2p}.$$

Here $T$ is the radial period and $\Delta\phi$ the angle swept during it. At fixed $I$ this gives $\partial\varepsilon/\partial l=\Delta\phi/T$.

*Below the barrier* ($\varepsilon<0$) the inner turning point stays away from the origin as $l\to0$. The factor $l$ then sends $\Delta\phi$ to zero, and

$$\varepsilon(v_b,l)\approx\varepsilon(v_b,0)+\tfrac12 l^2\langle q^{-2}\rangle ,$$

where the brackets denote the time average over the $l=0$ orbit.

*Above the barrier* ($\varepsilon>0$) the orbit passes close to the origin. For $l>0$ put $y=l/(q\sqrt{2\varepsilon})$. At fixed $y$, $q\to0$ as $l\to0^+$, so the potential drops out and

$$\Delta\phi\to2\int_0^1\frac{dy}{\sqrt{1-y^2}}=\pi .$$

The orbit crosses to the opposite side, however small $l$ is. Since $\Delta\phi$ is odd in $l$, the limit from negative $l$ is $-\pi$. To first order in $|l|$,

$$\varepsilon(v_b,l)\approx\varepsilon(v_b,0)+\frac{\pi}{T}|l|=\varepsilon(v_b,0)+\frac12\frac{d\varepsilon}{dv_b}|l| ,$$

because $d\varepsilon/dv_b=2\pi/T$. Two units of $|l|$ thus cost as much as one unit of $v_b$, to this order. That is the energetic content of $v_{\text{linear}}$. The words "at fixed $v_b$" matter: at fixed $v_{\text{linear}}$ the linear term cancels.

## Comment 3. Why the shear is by one unit

**Problem.** Carry a cell of the $(l,E)$ lattice once round the point $l=0$, $E=V_0$. Start below the barrier at small positive $l$, go up on the side $l>0$, cross $l=0$ above the barrier, and return below it on the side $l<0$. Find the matrix acting on the cell's edges $(\Delta v_b,\Delta l)^{\mathsf T}$.

**Solution.** The Liouville–Arnold theorem provides smooth local actions wherever the energy and angular momentum are independent on a compact, connected torus. The circuit stays in that region. Let $J$ be the action that equals $I$ at the start and is continued smoothly.

On the side $l>0$, $J=I$. Across $l=0$ above the barrier, $J$ must be $I+kl$ with integer $k$, since two sets of actions with $l$ in common, whose other actions both increase with energy, differ by an integer multiple of $l$ and a constant, and continuity at $l=0$ makes the constant zero. Comment 2 gives the slopes:

$$\left.\frac{\partial I}{\partial l}\right|_{0^+}=-\frac12,\qquad \left.\frac{\partial I}{\partial l}\right|_{0^-}=+\frac12 .$$

Smoothness requires $-\tfrac12=\tfrac12+k$, so $k=-1$. Below the barrier $I$ has zero slope at $l=0$ from both sides, and no further correction arises there. After one circuit

$$J=I-l,\qquad\text{so the carried label is } u=v_b-l .$$

An edge keeps its increments in the carried labels $(u,l)$. Since $\Delta v_b=\Delta u+\Delta l$,

$$\begin{pmatrix}\Delta v_b\\ \Delta l\end{pmatrix}_{\text{after}}=\begin{pmatrix}1&1\\0&1\end{pmatrix}\begin{pmatrix}\Delta v_b\\ \Delta l\end{pmatrix}_{\text{before}} .$$

The edge along $v_b$ returns unchanged. The edge along $l$ returns with one unit of $v_b$ added. The reverse circuit gives the inverse matrix. As the matrix is not the identity, no single pair of smooth quantum numbers labels the whole lattice around the point.

## Comment 4. The constant inside the logarithm

**Problem.** Find the classical $l=0$ spacing close to the barrier top, including the constant $C$.

**Solution.** The spacing is $d\varepsilon/dv_b=2\pi/T$. Let $Q^2=8\beta$, so that $Q$ is the outer turning point at $\varepsilon=0$. Split the half-period at a point $\delta$ with $\sqrt{|\varepsilon|}\ll\delta\ll Q$.

Inside $\delta$ the quartic term drops out. For $\varepsilon>0$,

$$\int_0^\delta\frac{dq}{\sqrt{2\varepsilon+q^2}}=\operatorname{arsinh}\frac{\delta}{\sqrt{2\varepsilon}}\approx\ln\frac{2\delta}{\sqrt{2\varepsilon}} .$$

For $\varepsilon<0$ the integral starts at $\sqrt{2|\varepsilon|}$ and becomes an $\operatorname{arcosh}$ with the same leading logarithm, with $|\varepsilon|$ in place of $\varepsilon$. Outside $\delta$ the energy drops out:

$$\int_\delta^Q\frac{dq}{q\sqrt{1-q^2/Q^2}}\approx\ln\frac{2Q}{\delta} .$$

The sum does not depend on $\delta$. Doubling it gives

$$T=2\ln\frac{4Q}{\sqrt{2|\varepsilon|}}=\ln\frac{64\beta}{|\varepsilon|},\qquad \Delta E_{\text{cl}}=\frac{2\pi\hbar\omega}{\ln\left(C/|E-V_0|\right)},\quad C=64B .$$

The value of $C$ belongs to the quartic bottle. The prefactor comes from the inverted parabola: a radial half-period runs in or out once, so each passage contributes $\tfrac12\ln(1/|\varepsilon|)$.

## Comment 5. Why the quantum spacing does not reach zero

**Problem.** The classical formula sends the spacing to zero at $E=V_0$. Replace it by a quantum formula for $l=0$ that stays finite there, for $\beta\gg1$ and $|\varepsilon|\ll\beta^{1/4}$.

**Solution.** Near the origin solve the inverted parabola quantum mechanically:

$$R''+\frac{R'}{q}+(q^2+2\varepsilon)R=0,\qquad R=e^{-iq^2/2}M(a,1,iq^2),\quad a=\tfrac12+\tfrac{i\varepsilon}{2},$$

with $M$ Kummer's function. Its large-argument form contains $e^{z}z^{a-1}/\Gamma(a)$ at $z=iq^2$. The other term is the complex conjugate after multiplication by $e^{-iq^2/2}$, because $R$ is real. Hence

$$R\propto\frac1q\cos\left[\frac{q^2}{2}+\varepsilon\ln q-\arg\Gamma\left(\tfrac12+\tfrac{i\varepsilon}{2}\right)-\frac\pi4\right].$$

Here $\arg\Gamma$ is the continuous branch that vanishes at $\varepsilon=0$. From the outer turning point $q_2$, the WKB connection gives a cosine of $\int_q^{q_2}p\,dq-\pi/4$. In the overlap, where $q\ll\sqrt Q$ and $q$ is large compared with both 1 and $|\varepsilon|$, the two cosines agree up to sign if their phases add to $v_b\pi$. To first order in $\varepsilon$,

$$\int_q^{q_2}p\,dq\approx\frac{Q^2}{3}-\frac{q^2}{2}+\varepsilon\ln\frac{2Q}{q} .$$

The dependence on $q$ cancels, and the level condition is

$$\frac{8\beta}{3}+\frac{\varepsilon}{2}\ln(32\beta)-\arg\Gamma\left(\tfrac12+\tfrac{i\varepsilon}{2}\right)=\left(v_b+\tfrac12\right)\pi .$$

Differentiate with respect to $v_b$, with $\psi$ the digamma function:

$$\frac{d\varepsilon}{dv_b}=\frac{2\pi}{\ln(32\beta)-\operatorname{Re}\psi\left(\tfrac12+\tfrac{i\varepsilon}{2}\right)} .$$

For $1\ll|\varepsilon|\ll\beta^{1/4}$, $\operatorname{Re}\psi\to\ln(|\varepsilon|/2)$, and the classical logarithm of Comment 4 returns. At the top, $\psi(\tfrac12)=-\gamma-2\ln2$ with $\gamma$ Euler's constant, so

$$\Delta E_{\text{top}}=\frac{2\pi\hbar\omega}{\ln(128\,B/\hbar\omega)+\gamma} .$$

This is the finite floor of the Dixon dip.

## Comment 6. A model of the triplet CH$_2$ bend

**Problem.** Take an assumed barrier of 1900 cm$^{-1}$ and an assumed barrier-top wavenumber $\omega/2\pi c$ of 800 cm$^{-1}$. Locate the dip and follow the change in the $l$ dependence.

**Solution.** Here $\beta=$ 2.38. For each $l$, use the first 30 states $n=0,1,\dots$ of the planar oscillator of unit frequency. In this basis

$$\langle n|q^2|n\rangle=2n+|l|+1,\qquad \langle n+1|q^2|n\rangle=-\sqrt{(n+1)(n+|l|+1)} ,$$

and the scaled Hamiltonian is $H_{\text{osc}}-q^2+q^4/(16\beta)$, where $H_{\text{osc}}$ is diagonal with elements $2n+|l|+1$. Its eigenvalues give the table. The last column is

$$D=\frac{E(v_b,2)-E(v_b,0)}{E(v_b,1)-E(v_b,0)} ,$$

which is 4 for a quadratic and 2 for a linear dependence on $|l|$.

| $v_b$ | $E(v_b,0)-V_0$ (cm$^{-1}$) | gap to $v_b+1$ at $l=0$ (cm$^{-1}$) | $D$ |
|---|---|---|---|
| 0 | −1372 | 948.4 | 3.72 |
| 1 | −424.1 | 819.6 | 2.75 |
| 2 | 395.5 | 1010 | 2.13 |
| 3 | 1405 | 1250 | 2.02 |

The levels $v_b=1$ and $v_b=2$ lie on opposite sides of the barrier top, and the gap between them is the smallest in the table: this is the dip. The level condition of Comment 5 puts this gap at 820 cm$^{-1}$, and the formula for the top gives 799 cm$^{-1}$.

The ratio $D$ is nearer 4 than 2 for $v_b=0$ and nearer 2 than 4 for $v_b=3$. The pairing of states changes with it. The states $(v_b,l)=(1,0)$ and $(0,2)$ share $v_{\text{linear}}=2$ and lie 731 cm$^{-1}$ apart. The states $(3,0)$ and $(2,2)$ share $v_{\text{linear}}=6$ and lie 195 cm$^{-1}$ apart, which is closer. Below the barrier $v_b$ orders the levels into rotational ladders; above it, $2v_b+|l|$ gathers them into groups. The shear matrix of Comment 3 records the mismatch between these two orderings around the barrier top.